# Permittivity from Density and Polarizability with the Clausius-Mossotti Relation

## Problem

A model interlayer dielectric contains $N = 1.5\times10^{22}$ identical molecules per cubic centimetre. Each has the polarizability volume $a' = 2.6\ \text{Å}^3$. The molecules have no permanent dipole moments.

(a) Find the electric field that acts on one molecule when the macroscopic field is $E$ and the polarization is $P$.

(b) Derive the relation between the relative permittivity $\varepsilon$, the density $N$ and the polarizability volume $a'$.

(c) Calculate $\varepsilon$.

(d) How large would $\varepsilon$ be if each molecule responded to the macroscopic field alone?

**Conventions.** The fields are in SI form, with $D = \varepsilon_0 E + P$ and $P = \varepsilon_0(\varepsilon-1)E$. A molecule in the acting field $E_\text{loc}$ acquires the dipole moment $p = \alpha E_\text{loc}$, where $\alpha = 4\pi\varepsilon_0 a'$. All vectors lie along one axis, $z$, so their $z$ components suffice.

**Assumptions.** The response is linear, isotropic and static. Each molecule is treated as a point dipole, and its surroundings are cubic, or isotropic on average.

## Hints

1. The macroscopic field is an average over a region holding many molecules. It includes the strong fields inside the molecules themselves, whereas a molecule is not polarized by its own field.
2. Draw a sphere around the chosen molecule. Treat the matter outside it as a continuum and the molecules inside it one by one.
3. Removing the sphere from the continuum, with the polarization elsewhere held fixed, leaves bound charge on the cavity wall. Find its field at the centre.
4. For the dipoles inside the sphere, compare the sums of $x^2/r^5$, $y^2/r^5$ and $z^2/r^5$.
5. You now have two expressions for $P$, one molecular and one macroscopic. Equate them.
6. One centimetre is $10^8$ Å. The product $Na'$ is a pure number.

## Solution

### (a) The acting field

In a uniformly polarized continuum there is no bound charge in the interior. The macroscopic field $E$ therefore comes from the free charges and from the bound charge on the outer surfaces of the sample. Now remove a sphere of radius $R$ around the chosen molecule and keep $P$ unchanged everywhere else. The sphere is a device for sorting the sources of the field. It is not a real hole, around which the medium would polarize differently.

The bound surface charge density is $P$ times the cosine of the angle between the polarization and the normal pointing out of the dielectric. On the cavity wall this normal points towards the centre. If $\theta$ is the angle between $P$ and the direction from the centre to a point on the wall, then

$$\sigma = -P\cos\theta .$$

A charge $\sigma\,dA$ at that point produces a field at the centre directed from the wall to the centre. This direction has the $z$ component $-\cos\theta$, so the contribution is

$$dE_\text{wall} = \frac{\sigma\,dA}{4\pi\varepsilon_0R^2}(-\cos\theta) = \frac{P\cos^2\theta\,dA}{4\pi\varepsilon_0R^2}.$$

The two minus signs cancel, and the wall charge strengthens the field. With rings of area $dA = 2\pi R^2\sin\theta\,d\theta$,

$$E_\text{wall} = \frac{P}{2\varepsilon_0}\int_0^\pi\cos^2\theta\,\sin\theta\,d\theta = \frac{P}{2\varepsilon_0}\cdot\frac{2}{3} = \frac{P}{3\varepsilon_0}.$$

The radius has dropped out, so the choice of sphere does not affect this term.

The molecules inside the sphere must now be put back, except the one at the centre. Equal dipoles $p$ at positions $(x,y,z)$ give the field

$$E_\text{near} = \frac{p}{4\pi\varepsilon_0}\sum\frac{3z^2-r^2}{r^5}.$$

In cubic surroundings the three axes are equivalent, so

$$\sum\frac{x^2}{r^5}=\sum\frac{y^2}{r^5}=\sum\frac{z^2}{r^5}.$$

Since $r^2=x^2+y^2+z^2$, the sum of $r^2/r^5$ equals three times the sum of $z^2/r^5$, and $E_\text{near}=0$. The transverse components contain $xz$ and $yz$. With $x$, $y$ and $z$ along the cube axes, they cancel in pairs, because a half-turn about the $z$ axis, which then belongs to every cubic symmetry, takes $(x,y,z)$ to $(-x,-y,z)$ and reverses the sign of both products.

Without the symmetry the near field does not vanish in general. Take a simple cubic lattice of spacing $a$ and stretch it along $z$ by a factor 1.2. The near field is then about $-1.9$ in units of $p/(4\pi\varepsilon_0a^3)$. The six nearest neighbours account for most of it: the four beside the molecule contribute $-4$, and the two along $z$ contribute $4/1.2^3\approx2.3$, which together make about $-1.7$. Without the stretch, these six contributions cancel.

For a disordered film, $E_\text{near}$ vanishes only as an average over isotropic surroundings. The field then differs from molecule to molecule, and the dipoles differ with it. Neglecting these fluctuations makes the following result an approximation for such a film.

The acting field, called the Lorentz local field, is

$$E_\text{loc}=E+\frac{P}{3\varepsilon_0}.$$

### (b) The Clausius-Mossotti relation

The polarization is the dipole moment per volume:

$$P=N\alpha E_\text{loc}=N\alpha\left(E+\frac{P}{3\varepsilon_0}\right).$$

Replace $P$ on both sides by $\varepsilon_0(\varepsilon-1)E$:

$$\varepsilon_0(\varepsilon-1)E = N\alpha E\left(1+\frac{\varepsilon-1}{3}\right)=N\alpha E\,\frac{\varepsilon+2}{3}.$$

Division by $\varepsilon_0E(\varepsilon+2)$ gives

$$\frac{\varepsilon-1}{\varepsilon+2}=\frac{N\alpha}{3\varepsilon_0}=\frac{4\pi}{3}Na'\equiv x,$$

where $\alpha=4\pi\varepsilon_0a'$ has removed $\varepsilon_0$. To solve for the permittivity, multiply by $\varepsilon+2$ and collect the terms with $\varepsilon$:

$$\varepsilon-1=x\varepsilon+2x,\qquad \varepsilon(1-x)=1+2x,$$

$$\boxed{\varepsilon=\frac{1+2x}{1-x}}$$

The bracket in the equation for $P$ also gives the ratio of the acting field to the macroscopic field:

$$\frac{E_\text{loc}}{E}=\frac{\varepsilon+2}{3}=\frac{(1+2x)+2(1-x)}{3(1-x)}=\frac{1}{1-x}.$$

### (c) The number

One cubic centimetre is $10^{24}\ \text{Å}^3$, so

$$N=\frac{1.5\times10^{22}}{10^{24}\ \text{Å}^3}=0.0150\ \text{Å}^{-3},$$

$$Na'=0.0150\times2.6=0.0390,\qquad x=\frac{4\pi}{3}\times0.0390=0.16336.$$

The permittivity follows:

$$\varepsilon=\frac{1+2(0.16336)}{1-0.16336}=\frac{1.32673}{0.83664}\approx1.59.$$

In SI units the molecular polarizability is $\alpha=2.893\times10^{-40}\ \text{C m}^2/\text{V}$. Used with $N$ in $\text{m}^{-3}$ in the expression $N\alpha/(3\varepsilon_0)$, it gives the same $x$.

### (d) The share of the local field

If $E_\text{loc}$ is replaced by $E$, then $P=N\alpha E$ and

$$\varepsilon_\text{no local}=1+\frac{N\alpha}{\varepsilon_0}=1+4\pi Na'=1+3x=1.4901.$$

The difference from the Clausius-Mossotti value is

$$\frac{1+2x}{1-x}-(1+3x)=\frac{1+2x-(1+2x-3x^2)}{1-x}=\frac{3x^2}{1-x}=0.0957.$$

Its leading term is of second order in the density, because it describes molecules polarized by other polarized molecules. In a dilute gas, where $x\ll1$, it becomes negligible and $\varepsilon\approx1+3x$. Here the acting field is $1/0.83664=1.1953$ times the macroscopic field, so each dipole is about 20 % larger than the macroscopic field alone would make it.

At the other end, the formula diverges as $x\to1$. Within the model, the term $P/(3\varepsilon_0)$ in the acting field would then sustain a uniform polarization even where the macroscopic field $E$ is zero, since $P=N\alpha P/(3\varepsilon_0)=xP$ holds at $x=1$. This argument considers uniform polarization only. On the simple cubic lattice of Variation 2, point dipoles become unstable earlier, at $x\approx0.78$, to a pattern that is parallel within each column along a cube axis and alternates in sign between neighbouring columns. At such densities molecules with overlapping electron clouds are no longer point dipoles with a fixed $a'$, so the divergence should not be read as a prediction for a real film. The value $x=0.16$ is far from both limits.

The numbers describe a molecular model, not a real interlayer dielectric. Such films are mostly bonded networks, and their static response includes the displacement of ions or polar bonds, which a static $a'$ must contain. In silica this part raises the permittivity from about 2.1 at optical frequencies to 3.9.

The calculation also leaves out permanent dipoles. If polar molecules can turn in the field, they add a response that $a'$ does not contain. At higher frequencies, $a'$ must be replaced by the polarizability volume at the frequency in question. This is enough only while the wavelength is much longer than the distance between molecules.

## Variation 1: a slightly denser film

**Question.** The density rises by 1 % while $a'$ stays the same. By how much does $\varepsilon$ change?

**Solution.** Write the permittivity as $\varepsilon=1+3x/(1-x)$. By the quotient rule,

$$\frac{d\varepsilon}{dx}=\frac{3(1-x)+3x}{(1-x)^2}=\frac{3}{(1-x)^2}.$$

Since $x$ is proportional to $N$, a relative change of $N$ is the same relative change of $x$:

$$N\frac{d\varepsilon}{dN}=x\frac{d\varepsilon}{dx}=\frac{3x}{(1-x)^2}=\frac{3(0.16336)}{(0.83664)^2}\approx0.700.$$

To first order, 1 % more density raises $\varepsilon$ by 0.0070. Without the local field the derivative would be $3x\approx0.490$. At a fixed macroscopic field, denser packing adds dipoles and also increases the field acting on each of them.

The same derivative shows how an error in $a'$ affects the answer in (c). The formula contains only the product $Na'$, so a relative error in $a'$ acts like one in $N$. If 2.6 Å$^3$ is a rounded value, it may be off by 0.05 Å$^3$, or 1.9 %. This shifts $\varepsilon$ by about 0.013. If $1.5\times10^{22}$ is rounded in the same way, it may be off by 3.3 %, which shifts $\varepsilon$ by about 0.023. In either case the second decimal of 1.59 is uncertain.

The result applies when the surroundings of each molecule stay cubic, or isotropic on average, as the density changes. Compressing a simple cubic lattice along one cube axis alone removes this symmetry, and $E_\text{near}$ then no longer vanishes. The derivation also does not cover a density change caused by pores much larger than a molecule. Such a film is a mixture of solid and empty space, and its permittivity depends on the shape of the pores as well as on the mean density. For a small pore fraction, the fall of $\varepsilon$ per unit pore fraction is $\varepsilon-1=0.586$ for flat pores parallel to the field, $\varepsilon(\varepsilon-1)=0.929$ for flat pores across it, and $3\varepsilon(\varepsilon-1)/(2\varepsilon+1)=0.668$ for spherical pores. The last value is within 5 % of 0.700, so at this low permittivity the formula remains a fair estimate for spherical pores and fails for aligned flat ones.

## Variation 2: the same permittivity without a cavity

**Question.** Place the molecules on a simple cubic lattice with spacing $a$, so that $N=1/a^3$. The lattice fills a wide slab between distant charged plates, with the field normal to the slab. Find $\varepsilon$ by adding the dipole fields plane by plane.

**Solution.** The free charges on the plates produce the field $D/\varepsilon_0$. Let the dipoles add $S\,p/(4\pi\varepsilon_0a^3)$ at an interior site. Direct summation gives $-9.0336$ for the site's own plane, where all neighbours lie sideways and oppose the dipole. All other planes together give $+0.6560$. Their share is small because a uniform dipole layer has no field outside itself. What remains is the lattice ripple, which dies away exponentially with distance. For the same reason the slab surfaces do not matter deep inside. The total is $S=-8.3776$.

The dipole moment obeys

$$p=4\pi\varepsilon_0a'\left(\frac{D}{\varepsilon_0}+\frac{SNp}{4\pi\varepsilon_0}\right)
\quad\Rightarrow\quad
P=Np=\frac{4\pi Na'}{1-SNa'}\,D.$$

Since $\varepsilon_0E=D-P$, the definition of the permittivity gives

$$\varepsilon=\frac{D}{D-P}=\frac{1-SNa'}{1-SNa'-4\pi Na'}.$$

With $SNa'=-8.3776\times0.0390=-0.3267$ and $4\pi Na'=0.4901$,

$$\varepsilon=\frac{1.3267}{1.3267-0.4901}=\frac{1.3267}{0.8366}\approx1.586.$$

This agrees with the unrounded Clausius-Mossotti value, 1.5858. The reason can be read from the sum: $S$ agrees numerically with $-8\pi/3$, for which $-SNa'=2x$. Since $4\pi Na'=3x$, the fraction becomes $(1+2x)/(1-x)$. The numerical output below lists both routes.

## Calculated quantities

```
Number density N = 1.50e+22 cm^-3
Number density N = 0.0150 A^-3
Polarizability volume a' = 2.6 A^3
SI polarizability alpha = 2.893e-40 C m^2/V
Product N a' = 0.0390 (no unit)
x = 4 pi N a'/3 = 0.16336 (no unit)
Numerator 1 + 2x = 1.32673 (no unit)
Denominator 1 - x = 0.83664 (no unit)
Relative permittivity, Clausius-Mossotti = 1.5858 (no unit)
Same, rounded = 1.59 (no unit)
Relative permittivity without local field = 1.4901 (no unit)
Difference due to local field = 0.0957 (no unit)
Local over macroscopic field = 1.1953 (no unit)
N d(eps)/dN = 0.7002 (no unit)
Change of eps for 1 % more density = 0.0070 (no unit)
Cavity-wall field by quadrature = 0.333333 P/eps0
Lattice sums in units of p/(4 pi eps0 a^3):
  near dipoles in sphere, cubic = 0.0000
  near dipoles in sphere, z stretched by 1.2 = -1.9
  slab, own plane = -9.0336
  slab, all other planes = 0.6560
  slab, total = -8.3776
Relative permittivity from lattice = 1.5858 (no unit)
Local over macroscopic field, lattice = 1.1953 (no unit)
N d(eps)/dN from lattice = 0.7002 (no unit)
```
